# Donor-like and acceptor-like interface traps in capacitance-voltage data

**Question.** A capacitance-voltage (C-V) measurement on a metal-oxide-semiconductor capacitor responds to the charge in the interface traps. A donor-like trap is positive or neutral, an acceptor-like trap neutral or negative. Why can the data alone not tell which type is present?

## The mechanism: one electron, two zeros of charge

Take traps that each hold at most one electron, and let $q>0$ be the elementary charge.

- A donor-like trap has charge $0$ when filled and $+q$ when empty.
- An acceptor-like trap has charge $-q$ when filled and $0$ when empty.

Filling either trap changes its charge by $-q$. The types differ in the charge from which the change starts. An acceptor-like trap with a permanent charge $+q$ attached has charge $0$ when filled and $+q$ when empty, which is the definition of a donor-like trap. A capacitor responds to total charge, so it cannot tell this pair from a donor.

The permanent charge is not an artificial device. Oxide interfaces carry fixed charge, which does not change during the measurement and whose amount is normally inferred from the same C-V curve.

## The charge formula

Let $D(E)$ be the trap density per area and energy, $f(E)$ the probability that a trap at $E$ is filled, and $N_{it}=\int D\,dE$. Charges are per area and, for now, spread evenly over the interface plane. If all traps are donor-like, the empty ones count; if all are acceptor-like, the filled ones do:

$$Q_D=q\int D(1-f)\,dE,\qquad Q_A=-q\int D f\,dE .$$

Subtracting, the terms with $f$ cancel:

$$Q_D-Q_A=q\int D(1-f+f)\,dE=qN_{it}.$$

Nothing was assumed about $f$. It may be an equilibrium function or the result of a fast sweep.

Now let a part $D_D(E)$ be donor-like and the rest, $D-D_D$, acceptor-like, with $N_D=\int D_D\,dE$ and fixed charge $Q_f$. The interface charge is

$$Q_{int}=Q_f+q\int D_D(1-f)\,dE-q\int(D-D_D)f\,dE .$$

The two terms containing $D_Df$ have opposite signs and cancel, leaving

$$Q_{int}=K-q\int D f\,dE,\qquad K=Q_f+qN_D .$$

The split into types enters only through the constant $K$. Since $N_D$ may lie anywhere from $0$ to $N_{it}$, a given $K$ is compatible with every fixed charge from $K-qN_{it}$ to $K$.

## Is the occupancy the same for both types?

The cancellation compares traps with equal $f$. In equilibrium this needs care with spin. Consider one orbital: it can be empty in one way, hold one electron in two ways, and hold a pair in one way. Take first a centre that is neutral with one electron in it: its donor-like transition switches between no electron and one, its acceptor-like transition between one and two. With $E_D$ and $E_A$ the energies for adding the electron, and $E_F$ the Fermi level,

$$f_D=\frac{1}{1+\tfrac12e^{(E_D-E_F)/kT}},\qquad f_A=\frac{1}{1+2e^{(E_A-E_F)/kT}} .$$

Writing the prefactors as exponentials gives both the form

$$f=\frac{1}{1+e^{(E-E_F)/kT}},\qquad E=E_D-kT\ln2=E_A+kT\ln2 .$$

The data see the effective level $E$. Equal $E$ requires $E_D-E_A=2kT\ln2=kT\ln4$, which is 35.8 meV at 300 K. This offset is invisible at one temperature. Between 300 and 450 K it grows by half, about 18 meV, so a temperature series could reveal the degeneracy factor if the temperature dependence of the bare level were known independently. That factor follows the number of electrons in the orbital and not the charge type: a donor that is neutral with a pair and positive with one electron has the factor 2, and an acceptor that is neutral when the orbital is empty has the factor $\tfrac12$. The type would follow only if the electron count of the neutral centre were known. Below, $D(E)$ refers to effective levels, held fixed in the exchange.

## From charge to the C-V curve

Let the semiconductor be n-type, with potential zero in its bulk and $\varphi_s$ at the interface. Let $V$ be the gate voltage minus the work-function difference, and $C_{ox}=\varepsilon_{ox}/t$ the capacitance of an oxide of thickness $t$ without charge in its interior. The gate charge is $Q_G=C_{ox}(V-\varphi_s)$. Neutrality requires $Q_G+Q_s+Q_{int}=0$, where $Q_s$ is the semiconductor charge, so

$$V=\varphi_s-\frac{Q_s(\varphi_s)+Q_{int}}{C_{ox}} .$$

Replace donors by acceptors and change nothing else. At each $\varphi_s$, and hence each equilibrium occupancy, $Q_{int}$ falls by $qN_{it}$ and the required voltage rises by

$$\Delta V=\frac{qN_{it}}{C_{ox}} .$$

The whole curve moves rigidly to the right. Adding the fixed charge $+qN_{it}$ moves it back. The form of $Q_s(\varphi_s)$ was not used.

The capacitance shows why the shape carries no information on type. Define $C_s=-dQ_s/d\varphi_s$ and $C_{it}=-dQ_{int}/d\varphi_s$. Neutrality gives $dQ_G=(C_s+C_{it})\,d\varphi_s$, and the definition of $Q_G$ gives $dV=d\varphi_s+dQ_G/C_{ox}$. Dividing the second by $dQ_G$,

$$\frac1{C_{lf}}=\frac{dV}{dQ_G}=\frac1{C_{ox}}+\frac1{C_s+C_{it}} .$$

This is the low-frequency capacitance, with traps in equilibrium. Raising $\varphi_s$ lowers every interface level by $q\varphi_s$, so $\partial f/\partial\varphi_s=qf(1-f)/kT$ and

$$C_{it}=q^2\int D\,\frac{f(1-f)}{kT}\,dE .$$

The constant $K$ has vanished on differentiation. At a frequency too high for the traps to follow, $C_{it}$ drops out of the series formula. Comparing the two capacitances therefore yields $D$, smoothed over a few $kT$, and, if the work-function difference is known, the position of the curve on the voltage axis yields $K$ for the traps that respond, with any constant charge in other traps counted in $Q_f$. Neither yields $N_D$.

## Do frequency dispersion and hysteresis help?

Let $n_s$ be the electron density at the interface, $c$ the capture coefficient and $e$ the emission rate:

$$\frac{df}{dt}=c\,n_s(1-f)-e f .$$

Detailed balance fixes $e=c\,N_c\,e^{-\Delta/kT}$ for a level $\Delta$ below the conduction-band edge, with $N_c$ the effective density of states. With equal $K$, equal initial $f$ and equal $V(t)$, the charge balance gives the same $\varphi_s$ for both descriptions. If the semiconductor electrons follow the potential at once, $n_s$ is then the same, and so is $df/dt$. The two systems obey the same equations from the same start, so their hysteresis and dispersion agree too.

The condition is that $c$ is kept. Physically, an empty donor-like trap attracts an electron, while an empty acceptor-like trap is neutral, so a large $c$ may suggest a donor. That inference rests on a theory of capture. In the C-V analysis itself, $c$ is a fitted quantity.

## Numbers for an In2O3 capacitor

Take n-type In2O3 at 300 K with rough typical values: gap 2.8 eV, relative permittivity 9, electron mass 0.20 of the free mass, doping $10^{17}$ cm$^{-3}$. The oxide is a model layer, 20 nm thick with relative permittivity 8, so $C_{ox}=0.3542$ µF/cm². The traps form a Gaussian band centred 0.40 eV below the conduction band, with standard deviation 0.10 eV and $N_{it}=2.0\times10^{12}$ cm$^{-2}$. The compensating charge and the shift are

$$qN_{it}=0.3204\ \text{µC/cm}^2,\qquad \Delta V=\frac{0.3204}{0.3542}\ \text{V}=0.905\ \text{V}.$$

The curves follow from Poisson's equation with Boltzmann electrons and fully ionized dopants, solved on a grid by Newton iteration; capacitance is the change of gate charge per change of voltage. Low-frequency values in µF/cm² are:

| $V$ (V) | donors | acceptors + $qN_{it}$ | acceptors alone |
|---|---|---|---|
| 0.00 | 0.2381 | 0.2381 | 0.2778 |
| −0.50 | 0.2463 | 0.2463 | 0.2589 |
| −1.00 | 0.2788 | 0.2788 | 0.0877 |
| −1.50 | 0.2439 | 0.2439 | 0.0647 |

At fixed voltage the bare exchange changes the capacitance, in these rows by between 5% and a factor of nearly four, but this is the same curve displaced. Read at equal high-frequency capacitance, the displacement is 0.905 V at 300 K and also at 450 K, with $D(E)$ and the permittivities held fixed. A mixed band gives the donor column again: donors deeper than 0.40 eV (half the band, $1.0\times10^{12}$ cm$^{-2}$), acceptors elsewhere, and a fixed charge of $+q$ per acceptor, $+1.0\times10^{12}\,q$ per cm².

The row at $V=-1.00$ V can be followed by hand. The computed surface potential is $\varphi_s=-0.316$ V. In the bulk the conduction band lies 0.080 eV above the Fermi level, so at the interface it lies $0.080+0.316=0.396$ eV above it: the Fermi level is almost at the centre of the trap band. For a depleted layer with doping $N$, integrating Poisson's equation once gives a charge $qNW$ with

$$W=\sqrt{\frac{2\varepsilon_s(|\varphi_s|-kT/q)}{qN}}\approx54\ \text{nm},$$

where $kT/q=0.0259$ V accounts for the electron tail at the depletion edge. Hence $Q_s\approx0.086$ µC/cm², and the charge balance gives

$$Q_{int}=C_{ox}(\varphi_s-V)-Q_s\approx0.242-0.086=0.156\ \text{µC/cm}^2 .$$

In the donor reading, about 49% of the traps are empty and positive. In the acceptor reading, the other 51% are filled and contribute $-0.164$ µC/cm², to which the fixed charge adds $+0.320$. The sum is the same.

The capacitance gives the trap density. Removing the oxide in series leaves

$$C_s+C_{it}=\frac{0.2788\times0.3542}{0.3542-0.2788}\approx1.31\ \text{µF/cm}^2 .$$

Subtracting $C_s\approx\varepsilon_s/W\approx0.15$ leaves $C_{it}\approx1.16$ µF/cm², or about $7.2\times10^{12}$ traps per cm² and eV. The largest density the program recovers along the sweep is $7.3\times10^{12}$, for either type. The true peak is $8.0\times10^{12}$. The difference is thermal smoothing: the weight $f(1-f)/kT$ has standard deviation $\pi kT/\sqrt3\approx47$ meV, which widens the band from 100 to about $\sqrt{100^2+47^2}\approx110$ meV and lowers its peak by roughly a tenth.

For a dynamic case, sweep $V$ from 0.4 to −2.0 V in 2.4 ms and back in the same time. Let the capture cross-section be $10^{-15}$ cm², with $c$ this value times the thermal velocity $\sqrt{3kT/m}$. A trap at the band centre then emits in about 90 µs, deeper ones more slowly. Stepping the rate equation together with the charge balance gives a loop: at equal voltage the surface potential differs between the branches by up to 0.08 V. Donors and compensated acceptors trace the same loop. If the acceptors' $c$ is made 100 times smaller, their surface potential departs from the donor one by up to 0.28 V. A change of kinetics is visible; a change of type alone is not.

The wide gap adds a second hiding place. With the same cross-section, a trap at midgap, 1.4 eV deep, needs about $6\times10^{12}$ s to emit. Once it is filled, and as long as no holes reach it, its charge stays constant throughout any practical sweep in the dark and is counted as fixed charge, whatever its type.

## Does the place of the charges matter?

Suppose the compensating sheet lies in the oxide, a distance $d$ from the interface. Its effect on the gate voltage is reduced by $(t-d)/t$, because only the oxide between gate and sheet carries the extra field. The required charge becomes $qN_{it}\,t/(t-d)$, still a constant. For $d=1$ nm here it is 5% larger. If the traps themselves are spread in depth, the fixed charge must have their profile, so that the potential at each trap is preserved.

Real charges are also points. At flat band nearly all these traps are filled. Donors are then neutral, whereas acceptors with separate fixed charges amount to $n=4\times10^{12}$ charged centres per cm². To estimate the resulting potential, take a lateral wave number $k$, a grounded gate, and weak screening by electrons with Debye length $L=11.3$ nm. The potential varies as $\sinh k(z+t)$ in the oxide and as $e^{-\kappa z}$ in the semiconductor, where $\kappa^2=k^2+L^{-2}$. Matching the potential at $z=0$ and setting the jump in displacement equal to the charge gives, for one centre,

$$\varphi_k(z)=\frac{q\,e^{-\kappa z}}{\varepsilon_s\kappa+\varepsilon_{ox}k\coth kt} .$$

For independent random positions the variances add:

$$\langle\delta\varphi^2\rangle=n\int_0^\infty\frac{k\,dk}{2\pi}\,\varphi_k^2 .$$

At a depth of 3 nm the standard deviation is about 70 mV (about 105 mV at 1 nm and 50 mV at 5 nm; about 100 mV at 3 nm without screening). This exceeds $kT/q$, so weak screening is only a rough approximation, but the effect is not small: such fluctuations would smear the C-V curve.

They still do not reveal the type. An acceptor at a given site equals a donor at that site plus a fixed charge $-q$ there. Any arrangement of acceptors and fixed charges can thus be rewritten, site by site, as donors with another fixed arrangement, and the potential is unchanged everywhere at every moment. The smearing could decide the matter only if the positions of the fixed charges were known or restricted.

## What can decide the type?

An independent value of $Q_f$ would give $N_D=(K-Q_f)/q$ for the traps that respond in the sweep, provided no other trap holds a constant charge. Deep acceptors that stay filled would break the rule: $10^{12}$ cm$^{-2}$ of them, not included in $Q_f$, would make $N_D$ appear too small by that amount. A series of oxide thicknesses does not supply it: the flat-band voltage is $-Q_{int}t/\varepsilon_{ox}$ plus the work-function difference, and its slope contains the total interface charge, traps included.

A before-and-after measurement can help under a condition. If stress created the traps of the example and left the fixed charge unchanged, donors would hardly move the flat-band voltage, being filled and neutral there, while acceptors would move it by about $+0.9$ V. If the stress may also create fixed charge, the ambiguity returns.

Carrier mobility can also help only under a condition. Scattering depends on the number and arrangement of charged centres and not just on their net charge, but the site-by-site rewriting above leaves the potential, and hence the scattering, unchanged. Besides a transport measurement and a scattering model, this route therefore needs the arrangement of the fixed charges to be known or restricted.

## How close is the example to a real device?

The density is towards the high end: interface trap densities range very roughly from $10^{10}$ per cm² and eV at good silicon interfaces to $10^{13}$ at poor interfaces. The shift is proportional to $N_{it}$, so $10^{11}$ cm$^{-2}$ would give 45 mV. Full ionization is an idealization: a hydrogenic donor with the stated mass and permittivity is bound by about 34 meV, and at this doping only about 79% of such donors would be ionized in the bulk at 300 K. This alters $Q_s(\varphi_s)$ and, together with Fermi statistics, moves the tabulated donor capacitances by up to about 0.8%, but not the shift. In2O3 films often hold more electrons than assumed, and their surfaces tend to accumulate them. The model is weakest there. At the top of the sweep, $\varphi_s=0.08$ V, Fermi statistics give 0.76 of the Boltzmann density at the same Fermi level, and the lowest level in a triangular well with the surface field would lie 79 meV up, almost as high as the band bending itself. The actual well widens towards the top, which lowers the level to roughly 53 meV, still about twice $kT$. The accumulation capacitance is therefore not reliable. Flat band is affected too: the electron wave functions vanish at the oxide, which thins the density over $\hbar/\sqrt{2mkT}\approx2.7$ nm, and a local-density estimate of this lowers the donor entry at $V=0$ by about 5% while leaving its entries in depletion unchanged. The shift is unaffected so long as $Q_s$ remains a function of $\varphi_s$. The oxide field stays below 0.65 MV/cm; for a model barrier of 2.5 eV and tunnelling mass of 0.3 free masses, the semiclassical transmission is about $e^{-152}$, so direct tunnelling through an ideal layer is negligible. Traps inside a real oxide can exchange charge slowly, and for them the compensating charge must follow the depth profile, as above.
